\section*{Lindhard versus Thomas-Fermi screening in the impurity mobility of degenerate n-GaAs}

\section{Problem}

Electrons of density $n$ fill a parabolic, isotropic band of mass $m$ at zero temperature. They are scattered elastically by randomly placed, uncorrelated donors of charge $+e$ and density $N_I$. The host has static permittivity $\varepsilon=\varepsilon_r\varepsilon_0$. Scattering is treated in the first Born approximation, and the electrons screen each donor linearly.

As a model of n-GaAs assume the inputs $m=0.067\,m_e$ and $\varepsilon_r=12.9$, without compensation, so that $N_I=n$. By what percentage does the calculated mobility change between $n=10^{17}$ and $10^{19}\,\mathrm{cm^{-3}}$ when Thomas-Fermi screening is replaced by static Lindhard screening?

\section{A tempting solution}

\subsection{The screened donor}

Let $V(q)$ be the Fourier transform of an electron's potential energy near one donor. To first order the electron density responds as $\delta n(q)=-\chi(q)V(q)$, with $\chi>0$ because electrons gather where their energy is low. The electrostatic potential is $\phi=-V/e$, and Poisson's equation reads
\begin{equation}
\varepsilon q^2\phi=e-e\,\delta n=e+e\chi V .
\end{equation}
Multiplying by $-e$ gives $\varepsilon q^2V=-e^2-e^2\chi V$, so
\begin{equation}
V(q)=-\frac{e^2}{\varepsilon q^2+e^2\chi(q)} .
\end{equation}
Write $\chi(q)=g\,F$, where $g=mk_F/(\pi^2\hbar^2)$ is the density of states at the Fermi level, both spins included, and $k_F=(3\pi^2n)^{1/3}$. Thomas-Fermi screening sets $F=1$ for every $q$. With the effective Bohr radius $a=4\pi\varepsilon\hbar^2/(me^2)$,
\begin{equation}
V(q)=-\frac{e^2}{\varepsilon\,(q^2+q_s^2F)},\qquad
q_s^2=\frac{e^2g}{\varepsilon}=\frac{4k_F}{\pi a}.
\end{equation}

\subsection{The mobility for any static screening}

Current relaxation weights each collision by $1-\cos\theta$. Fermi's golden rule, summed over independent donors, gives
\begin{equation}
\frac1\tau=\frac{2\pi}{\hbar}N_I\int\!\frac{d^3k'}{(2\pi)^3}\,|V(q)|^2(1-\cos\theta)\,\delta(E_{k'}-E_F).
\end{equation}
The final spin is fixed, so there is no factor of two. The radial integral over the delta function gives $mk_F/\hbar^2$ and the azimuth gives $2\pi$. With $c=\cos\theta$,
\begin{equation}
\frac1\tau=\frac{N_Imk_F}{2\pi\hbar^3}\int_{-1}^{1}dc\,(1-c)\,|V(q)|^2 .
\end{equation}
On the Fermi sphere $q=2k_F\sin(\theta/2)$. Put $x=q/(2k_F)$, so that $1-c=2x^2$ and $dc=-4x\,dx$. Reversing the limits absorbs the minus sign, and $(1-c)\,dc$ becomes $8x^3dx$ on $0<x<1$. Define also
\begin{equation}
\beta=\frac{q_s^2}{4k_F^2}=\frac{1}{\pi k_Fa},\qquad
J=\int_0^1\frac{x^3\,dx}{(x^2+\beta F)^2}.
\label{eq:J}
\end{equation}
Since $q^2+q_s^2F=4k_F^2(x^2+\beta F)$,
\begin{equation}
\frac1\tau=\frac{N_Imk_F}{2\pi\hbar^3}\,\frac{e^4}{16\varepsilon^2k_F^4}\,8J
=\frac{N_Ime^4}{4\pi\hbar^3\varepsilon^2k_F^3}J
=\frac{4\pi\hbar N_I}{ma^2k_F^3}J .
\label{eq:rate}
\end{equation}
The last form uses $e^2/\varepsilon=4\pi\hbar^2/(ma)$. Inserting $k_F^3=3\pi^2n$ in $\mu=e\tau/m$ gives
\begin{equation}
\mu=\frac{3\pi}{4}\,\frac{ea^2}{\hbar}\,\frac{n}{N_I}\,\frac1J .
\label{eq:mu}
\end{equation}
For $F=1$, substitute $u=x^2$ and write $u=(u+\beta)-\beta$:
\begin{align}
J_{TF}(\beta)&=\frac12\int_0^1\left[\frac1{u+\beta}-\frac{\beta}{(u+\beta)^2}\right]du\nonumber\\
&=\frac12\left[\ln\Bigl(1+\frac1\beta\Bigr)-\frac1{1+\beta}\right].
\label{eq:JTF}
\end{align}

\subsection{The Lindhard function}

First-order perturbation theory for free electrons gives
\begin{equation}
\chi(q)=2\int\!\frac{d^3k}{(2\pi)^3}\,\frac{f_k-f_{k+q}}{E_{k+q}-E_k},
\end{equation}
where $f_k$ is one inside the Fermi sphere and zero outside. In the term with $f_{k+q}$ replace $\mathbf k$ by $-\mathbf k-\mathbf q$. The two energies change places, and the term becomes equal to the first. For $q<2k_F$ each term alone has a singularity that is not absolutely integrable, while their sum is integrable. The principal value is therefore taken in both terms:
\begin{equation}
\chi(q)=4\,\mathrm P\!\!\int_{k<k_F}\!\frac{d^3k}{(2\pi)^3}\,\frac1{E_{k+q}-E_k}.
\end{equation}
Let $k_Fz$ be the component of $\mathbf k$ along $\mathbf q$. Then $E_{k+q}-E_k=2\hbar^2k_F^2x(x+z)/m$, and the slice of the sphere at $z$ has area $\pi k_F^2(1-z^2)$. Collecting factors and dividing by $g$,
\begin{equation}
F(x)=\frac1{4x}\,\mathrm P\!\!\int_{-1}^1\frac{1-z^2}{z+x}\,dz .
\end{equation}
Because $1-z^2=(z+x)(x-z)+(1-x^2)$, the integral is $2x+(1-x^2)\ln|(1+x)/(1-x)|$, and
\begin{equation}
F(x)=\frac12+\frac{1-x^2}{4x}\ln\left|\frac{1+x}{1-x}\right| .
\label{eq:F}
\end{equation}
It tends to $1$ as $x\to0$ and to $1/2$ as $x\to1$.

\subsection{The shortcut}

The argument now runs as follows. The factor $1-\cos\theta$ favours backscattering, for which $q=2k_F$ and $F=1/2$. Lindhard screening should therefore act like Thomas-Fermi screening with $q_s^2$ halved, which replaces $J_{TF}(\beta)$ by $J_{TF}(\beta/2)$.

At $10^{17}$, $10^{18}$ and $10^{19}\,\mathrm{cm^{-3}}$ this raises $J$ from $0.450$ to $0.710$, from $0.740$ to $1.042$ and from $1.075$ to $1.400$. By Eq.~\eqref{eq:mu} the mobility would fall by $37$, $29$ and $23$ per cent.

\section{The fault}

Everything up to Eq.~\eqref{eq:F} stands. The fault is the use of one value of $F$, taken at $x=1$, for all momentum transfers.

A first sign of trouble is the dense limit $\beta\to0$. From Eq.~\eqref{eq:JTF},
\begin{equation}
J_{TF}(\beta/2)-J_{TF}(\beta)\;\to\;\tfrac12\ln2 ,
\end{equation}
so the shortcut predicts a shift of $J$ that survives at any density. Yet for $x\gg\sqrt\beta$ the screening term in $x^2+\beta F$ is negligible whatever $F$ is, while for $x\lesssim\sqrt\beta\ll1$ the Lindhard function is close to one. The true shift must vanish.

To see where $J$ is sensitive to screening, put $F=1-h$ and expand Eq.~\eqref{eq:J} to first order in $h$:
\begin{equation}
J-J_{TF}\simeq2\beta\int_0^1\frac{x^3}{(x^2+\beta)^3}\,h(x)\,dx .
\label{eq:first}
\end{equation}
The logarithmic derivative of the weight is $3/x-6x/(x^2+\beta)$. It vanishes at $x=\sqrt\beta$, that is, at $q=q_s$ and not at $q=2k_F$. The size of $h$ there follows from the series of the logarithm:
\begin{align}
F&=\frac12+\frac{1-x^2}{2}\sum_{j\ge0}\frac{x^{2j}}{2j+1}\nonumber\\
&=1+\frac12\sum_{j\ge1}x^{2j}\left[\frac1{2j+1}-\frac1{2j-1}\right]
=1-\sum_{j\ge1}\frac{x^{2j}}{4j^2-1}.
\label{eq:series}
\end{align}
Thus $h\simeq x^2/3$ at small $x$. At $10^{18}\,\mathrm{cm^{-3}}$, where $\beta=0.101$, the weight peaks at $x=0.32$, and $h$ is about $0.03$ there. The shortcut puts $h=0.5$ at that point.

\section{The right solution}

\subsection{Sign and bound}

The full function \eqref{eq:F} has to stay inside the integral:
\begin{equation}
J_L=\int_0^1\frac{x^3\,dx}{[x^2+\beta F(x)]^2},\qquad
\frac{\mu_L}{\mu_{TF}}=\frac{J_{TF}}{J_L}.
\end{equation}
The donor density cancels from the ratio. In this model, extra donors balanced by acceptors that merely raise the number of singly charged centres lower both mobilities by the same factor.

All terms subtracted in Eq.~\eqref{eq:series} are positive and grow with $x$, so $F$ falls steadily from $1$ to $1/2$. Therefore
\begin{equation}
J_{TF}(\beta)<J_L(\beta)<J_{TF}(\beta/2).
\end{equation}
The mobility goes down, because at every $q>0$ the electrons respond less strongly than Thomas-Fermi screening assumes. The shortcut gives an upper bound on the reduction.

\subsection{Numbers for n-GaAs}

The inputs give $a=10.19\,\mathrm{nm}$, and for $N_I=n$ the factor in front of $1/J$ in Eq.~\eqref{eq:mu} is $3716\,\mathrm{cm^2/(V\,s)}$. At $n=10^{18}\,\mathrm{cm^{-3}}$ one has $k_F=0.3094\,\mathrm{nm^{-1}}$, $k_Fa=3.152$ and $\beta=1/(3.152\,\pi)=0.1010$. Then
\begin{equation}
J_{TF}=\tfrac12\left[\ln(10.90)-\frac1{1.101}\right]=0.740 .
\end{equation}
Numerical quadrature of the Lindhard integral gives $J_L=0.783$. The mobilities are $3716/0.740\simeq5.0\times10^3$ and $3716/0.783\simeq4.7\times10^3\,\mathrm{cm^2/(V\,s)}$, and the change is $0.7404/0.7834-1=-5.5$ per cent. The same steps at the other densities give these integrals:

\begin{center}
\begin{tabular}{ccccc}
$n$ ($\mathrm{cm^{-3}}$) & $k_Fa$ & $\beta$ & $J_{TF}$ & $J_L$\\
$1\times10^{17}$ & 1.46 & 0.218 & 0.450 & 0.503\\
$3\times10^{17}$ & 2.11 & 0.151 & 0.582 & 0.630\\
$1\times10^{18}$ & 3.15 & 0.101 & 0.740 & 0.783\\
$3\times10^{18}$ & 4.55 & 0.070 & 0.896 & 0.933\\
$1\times10^{19}$ & 6.79 & 0.047 & 1.075 & 1.106
\end{tabular}
\end{center}

The mobilities follow, in units of $10^3\,\mathrm{cm^2/(V\,s)}$, with the change taken from the unrounded integrals:

\begin{center}
\begin{tabular}{cccc}
$n$ ($\mathrm{cm^{-3}}$) & $\mu_{TF}$ & $\mu_L$ & change (\%)\\
$1\times10^{17}$ & 8.3 & 7.4 & $-10$\\
$3\times10^{17}$ & 6.4 & 5.9 & $-7.8$\\
$1\times10^{18}$ & 5.0 & 4.7 & $-5.5$\\
$3\times10^{18}$ & 4.1 & 4.0 & $-4.0$\\
$1\times10^{19}$ & 3.5 & 3.4 & $-2.7$
\end{tabular}
\end{center}

The reduction is about 29 per cent of the shortcut's value at the lowest density and about 12 per cent at the highest.

\subsection{Which collisions carry the change}

Deflections above $60^\circ$ have $x>1/2$. Restricting the integral for $J_L-J_{TF}$ to that range gives $87$, $77$ and $65$ per cent of the whole at $10^{17}$, $10^{18}$ and $10^{19}\,\mathrm{cm^{-3}}$. At these three densities most of the change thus comes from deflections above $60^\circ$. In Eq.~\eqref{eq:first} the weight is multiplied by $h$. With $h\simeq x^2/3$ the integrand is proportional to $x^5/(x^2+\beta)^3$, whose logarithmic derivative $5/x-6x/(x^2+\beta)$ vanishes at $x=\sqrt{5\beta}$. This is $1.04$, $0.71$ and $0.48$ at the three densities, and the higher terms of $h$ add further weight near $x=1$. The error of the shortcut was to carry the weak screening of backscattering over to small angles, where it would have had a large effect.

\subsection{The high-density law}

For small $\beta$ the difference has a closed form. Equation~\eqref{eq:series} gives $h\le x^2\sum_j1/(4j^2-1)=x^2/2$, so $\beta h/(x^2+\beta)\le\beta/2$. The terms dropped in Eq.~\eqref{eq:first} are therefore smaller than those kept by a factor of order $\beta$. Setting $\beta=0$ in the denominator is not allowed, since the integrand would become $h/x^3\simeq1/(3x)$, which diverges logarithmically. Split $h=x^2/3+r$ instead. For the first part let $w=x^2+\beta$:
\begin{align}
\int_0^1\frac{x^5dx}{(x^2+\beta)^3}
&=\frac12\int_\beta^{1+\beta}\left[\frac1w-\frac{2\beta}{w^2}+\frac{\beta^2}{w^3}\right]dw\nonumber\\
&=\frac12\left[\ln w+\frac{2\beta}{w}-\frac{\beta^2}{2w^2}\right]_\beta^{1+\beta}
\simeq\frac12\left[\ln\frac1\beta-\frac32\right].
\end{align}
The rest, $r$, starts as $x^4/15$, so here $\beta$ may be dropped from the denominator. With $j=i+1$,
\begin{align}
C=\int_0^1\frac{r}{x^3}\,dx
&=\sum_{j\ge2}\frac1{(4j^2-1)(2j-2)}
=\sum_{i\ge1}\frac1{2i(2i+1)(2i+3)}\nonumber\\
&=\sum_{i\ge1}\left\{\frac13\left[\frac1{2i}-\frac1{2i+1}\right]-\frac16\left[\frac1{2i+1}-\frac1{2i+3}\right]\right\}.
\end{align}
The first bracket sums to $\frac12-\frac13+\frac14-\dots=1-\ln2$, and the second telescopes to $1/3$. Hence $C=\frac5{18}-\frac13\ln2$, and
\begin{align}
J_L-J_{TF}&\simeq2\beta\left[\frac16\ln\frac1\beta-\frac14+\frac5{18}-\frac{\ln2}3\right]\nonumber\\
&=\frac\beta3\left[\ln\frac1{4\beta}+\frac16\right].
\label{eq:law}
\end{align}
At $10^{19}\,\mathrm{cm^{-3}}$ this gives $0.0288$, which lies $5$ per cent below the quadrature value $0.0303$. At $10^{17}\,\mathrm{cm^{-3}}$ it gives $0.022$ against $0.053$ and is of no use.

Since $J_{TF}\simeq\frac12[\ln(1/\beta)-1]$ in the same limit, the relative change of mobility tends to $-2\beta/3=-2/(3\pi k_Fa)$. It dies out as $n^{-1/3}$, with corrections that fall only as $1/\ln(1/\beta)$. The logarithm in Eq.~\eqref{eq:law} comes from $\sqrt\beta\ll x\ll1$, so the share of large angles eventually falls too, in line with the decrease found above.

\section{How far the numbers can be trusted}

\subsection{The Born approximation}

Its error can be measured for the Thomas-Fermi potential, which in real space is $-e^2e^{-q_sr}/(4\pi\varepsilon r)$. With $z=k_Fr$ the radial equation is
\begin{equation}
u_l''=\left[\frac{l(l+1)}{z^2}-\frac{2}{k_Fa}\,\frac{e^{-2\sqrt\beta z}}{z}-1\right]u_l ,
\end{equation}
and its solutions define phase shifts $\delta_l$. The scattering amplitude is $k_F^{-1}\sum_l(2l+1)e^{i\delta_l}\sin\delta_l\,P_l(c)$. Weight its square by $1-c$ and integrate over angles, using $(2l+1)cP_l=(l+1)P_{l+1}+lP_{l-1}$. The transport cross section is then
\begin{align}
\sigma_{tr}&=\frac{4\pi}{k_F^2}\sum_{l\ge0}\bigl[(2l+1)\sin^2\delta_l\nonumber\\
&\qquad-2(l+1)\sin\delta_l\sin\delta_{l+1}\cos(\delta_l-\delta_{l+1})\bigr]\nonumber\\
&=\frac{4\pi}{k_F^2}\sum_{l\ge0}(l+1)\sin^2(\delta_l-\delta_{l+1}).
\end{align}
In the last step $2l+1$ is split into $(l+1)+l$, the index of the second part is shifted by one, and $\sin^2A+\sin^2B-2\sin A\sin B\cos(A-B)=\sin^2(A-B)$ is used. The Born value follows from Eq.~\eqref{eq:rate} and $1/\tau=N_I(\hbar k_F/m)\sigma_{tr}$; it is $4\pi J_{TF}/(a^2k_F^4)$.

Numerical integration of the radial equation for $l\le18$ gives cross sections $1.49$, $1.20$ and $1.08$ times the Born value at $10^{17}$, $10^{18}$ and $10^{19}\,\mathrm{cm^{-3}}$. At each of these densities the Born error exceeds the change due to Lindhard screening. These ratios hold for the linearly screened potential kept fixed. Its exact phase shifts give a Friedel sum $(2/\pi)\sum_l(2l+1)\delta_l$ of $1.14$, $1.05$ and $1.02$ instead of one. Raising $q_s^2$ until the sum is one lowers the ratios to about $1.38$, $1.17$ and $1.07$, still above the Lindhard change. The absolute mobility at $10^{17}\,\mathrm{cm^{-3}}$ is only indicative. The percentages answer the question within the Born approximation. Phase shifts for the real-space Lindhard potential, with both potentials kept fixed, move them from $-10$, $-5.5$ and $-2.7$ to about $-13$, $-6.6$ and $-3.0$ per cent.

\subsection{Temperature, band and interactions}

The sharp Fermi sphere requires temperatures far below $T_F=E_F/k_B$, which is $136$, $632$ and $2931\,\mathrm K$ at the same three densities. Room temperature does not meet this condition at $10^{17}$ or $10^{18}\,\mathrm{cm^{-3}}$. Phonon scattering is left out throughout.

At $10^{19}\,\mathrm{cm^{-3}}$ the Fermi energy is about $0.25\,\mathrm{eV}$, and a parabolic band is a rough description of GaAs. Raising the mass by $30$ per cent multiplies $\beta$ by $1.3$ and moves the change from $-2.7$ to $-3.5$ per cent. The absolute mobility is far more sensitive, since the factor $a^2$ in Eq.~\eqref{eq:mu} falls as $1/m^2$: $\mu_{TF}$ drops from $3.5$ to $2.3\times10^3\,\mathrm{cm^2/(V\,s)}$, so the tabulated absolute values at this density are also only indicative. This shows the sensitivity to the mass; it does not replace a calculation with the real band.

The Lindhard function describes independent electrons that respond to their mean field. Exchange in the screening is omitted, and it is not a small matter here. In the local approximation the exchange potential $-e^2k_F/(4\pi^2\varepsilon)$ changes with density at the rate $-e^2/(4\varepsilon k_F^2)$. Added to the Coulomb term $e^2/(\varepsilon q^2)$, this replaces $F$ by $(1-x^2)F$ at small $x$, a reduction three times the $x^2/3$ of the Lindhard function. Using $(1-x^2)F$ for all $x\le1$ in $J$ gives changes of $-30$, $-17$ and $-9$ per cent against Thomas-Fermi screening at the three densities, or $-27$, $-16$ and $-8$ per cent if the factor $x^2$ is capped at $1/2$. Exchange can therefore outweigh the correction computed here, and the percentages compare two models of screening; they do not give the full error of Thomas-Fermi screening. Correlation and nonlinear effects in the screening, correlated donor positions and interference between donors are also omitted.
